# Mean ion energy below threshold does not rule out substrate loss: verification in Python

```python
"""
Result under test: a mean ion energy below the sputtering threshold does not
ensure zero substrate loss. Loss occurs when the upper edge of the ion energy
distribution, mean + half-width, exceeds the threshold.

Sheath voltage: V(t) = mean_voltage + amplitude*sin(2*pi*frequency*t).
Slow bias: half-width = amplitude. At general frequency it is reduced,
to first order in the amplitude, by
H(theta) = |4 integral_0^1 u^3 exp(i theta u) du|, theta = omega*transit time.
Yield model: curvature*(E-threshold)^2 above threshold, zero below.
Energies are in eV, voltages in V, other internal quantities in SI units.
Trajectories assume constant entry flux and a fixed Child-law field profile.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ive

# Rough typical inputs for argon ions on tungsten
ion_mass = 39.95 * const.atomic_mass
electron_temperature = 3.0
bias_amplitude = 20.0
threshold = 35.0
reference_energy = 70.0
reference_yield = 0.02
current_density = 1.0             # A/m^2
exposure_time = 30.0              # s per cycle
cycles = 200
lattice_constant = 0.3165e-9      # m
low_frequency = 0.4e6
high_frequency = 13.56e6
gas_pressure_mtorr = 5.0
gas_temperature = 300.0
exchange_cross_section = 5e-19    # m^2
double_ion_fraction = 0.001

curvature = reference_yield / (reference_energy - threshold)**2
slope = reference_yield / (reference_energy - threshold)
floating_voltage = 0.5 * electron_temperature * np.log(
    ion_mass / (2 * np.pi * const.m_e))


def self_bias(amplitude):
    ratio = amplitude / electron_temperature
    return floating_voltage + electron_temperature * (np.log(ive(0, ratio)) + ratio)


def child_thickness(voltage):
    return np.sqrt(4 * const.epsilon_0 / 9 * np.sqrt(2 * const.e / ion_mass)
                   * voltage**1.5 / current_density)


def width_factor(theta):
    z = 1j * theta
    return abs(4 * (np.exp(z) * (1/z - 3/z**2 + 6/z**3 - 6/z**4) + 6/z**4))


def average_yield(mean, half_width, limit, law="quadratic"):
    """Average over the two-peaked distribution, for mean < limit."""
    gap = limit - mean
    if half_width <= gap:
        return 0.0
    angle = np.arccos(gap / half_width)
    if law == "linear":
        return slope / np.pi * (half_width * np.sin(angle) - gap * angle)
    return curvature / np.pi * ((half_width**2 / 2 + gap**2) * angle
                                - 1.5 * half_width * gap * np.sin(angle))


def sputter_yield(energy):
    return curvature * np.maximum(np.asarray(energy) - threshold, 0.0)**2


def arrival_energies(frequency, voltage, amplitude, thickness,
                     entry_energy=electron_temperature / 2, charge=1,
                     entry_position=0.0, phases=400):
    """Integrate Newton's equation for ions entering at uniform phases."""
    omega = 2 * np.pi * frequency
    phase = 2 * np.pi * (np.arange(phases) + 0.5) / phases
    factor = 4 * charge * const.e / (3 * ion_mass * thickness**2)
    transit = 3 * thickness / np.sqrt(2 * charge * const.e * voltage / ion_mass)
    dt = transit / 1000
    position = np.full(phases, entry_position)
    speed = np.full(phases, np.sqrt(2 * charge * const.e * entry_energy
                                    / ion_mass) / thickness)
    result = np.full(phases, np.nan)

    def acceleration(y, time):
        return factor * (voltage + amplitude * np.sin(omega * time + phase)) * np.cbrt(y)

    for step in range(20000):
        time = step * dt
        a1 = acceleration(position, time)
        v2 = speed + dt * a1 / 2
        a2 = acceleration(position + dt * speed / 2, time + dt / 2)
        v3 = speed + dt * a2 / 2
        a3 = acceleration(position + dt * v2 / 2, time + dt / 2)
        v4 = speed + dt * a3
        a4 = acceleration(position + dt * v3, time + dt)
        new_position = position + dt * (speed + 2*v2 + 2*v3 + v4) / 6
        new_speed = speed + dt * (a1 + 2*a2 + 2*a3 + a4) / 6
        hit = np.isnan(result) & (new_position >= 1)
        if hit.any():
            part = (1 - position[hit]) / (new_position[hit] - position[hit])
            square = speed[hit]**2 + part * (new_speed[hit]**2 - speed[hit]**2)
            result[hit] = ion_mass * thickness**2 * square / (2 * const.e)
        position, speed = new_position, new_speed
        if not np.isnan(result).any():
            return result
    raise RuntimeError("some ions did not reach the surface")


# Mean sheath voltage from zero net charge over one cycle
mean_voltage = self_bias(bias_amplitude)
mean_energy = mean_voltage + electron_temperature / 2
electron_to_ion = quad(lambda angle: np.sqrt(ion_mass / (2*np.pi*const.m_e))
                       * np.exp(-(mean_voltage + bias_amplitude*np.sin(angle))
                                / electron_temperature), 0, 2*np.pi,
                       points=[1.5*np.pi])[0] / (2*np.pi)
assert abs(electron_to_ion - 1) < 1e-7

# Child-law thickness from direct integration of Poisson's equation
thickness = child_thickness(mean_voltage)
field_factor = 2 * current_density / const.epsilon_0 * np.sqrt(
    ion_mass / (2 * const.e))


def inverse_field(potential):
    charge_integral = quad(lambda p: p**-0.5, 0, potential)[0]
    return 1 / np.sqrt(field_factor * charge_integral)


poisson_thickness = quad(inverse_field, 0, mean_voltage,
                         epsabs=0, epsrel=1e-6)[0]
assert abs(poisson_thickness / thickness - 1) < 1e-4

# Energy conservation in a constant sheath checks the integrator
constant_energy = arrival_energies(low_frequency, mean_voltage, 0, thickness)
assert np.max(abs(constant_energy - mean_energy)) < 0.03

# First-order frequency response against cold-ion trajectories
cold_transit = 3 * thickness / np.sqrt(2 * const.e * mean_voltage / ion_mass)
start = 0.03
for theta in (0.7, 5.0, 24.0):
    small = 0.01 * mean_voltage
    energies = arrival_energies(theta / (2*np.pi*cold_transit), mean_voltage,
                                small, thickness, mean_voltage * start**4,
                                entry_position=start**3)
    measured = np.ptp(energies) / (2 * small)
    assert abs(measured / width_factor(theta) - 1) < 0.02

# Slow-bias distribution and average yield
slow = arrival_energies(0.02e6, mean_voltage, bias_amplitude, thickness)
for energy in (15.0, 25.0, threshold, 45.0):
    predicted = np.arccos((energy - mean_energy) / bias_amplitude) / np.pi
    assert abs(np.mean(slow > energy) - predicted) < 0.01
quadratic_yield = average_yield(mean_energy, bias_amplitude, threshold)
linear_yield = average_yield(mean_energy, bias_amplitude, threshold, "linear")
assert abs(np.mean(sputter_yield(slow)) / quadratic_yield - 1) < 0.02
upper_angle = np.arccos((threshold - mean_energy) / bias_amplitude)
linear_integral = quad(lambda a: slope * (mean_energy + bias_amplitude*np.cos(a)
                                          - threshold), 0, upper_angle)[0] / np.pi
assert abs(linear_integral / linear_yield - 1) < 1e-8

# Same mean voltage, two bias frequencies
low = arrival_energies(low_frequency, mean_voltage, bias_amplitude, thickness)
high = arrival_energies(high_frequency, mean_voltage, bias_amplitude, thickness)
low_yield = np.mean(sputter_yield(low))
high_yield = np.mean(sputter_yield(high))
for energies in (low, high):
    counts = np.histogram(energies, bins=11)[0]
    assert counts[0] > counts[5] and counts[-1] > counts[5]
    assert np.mean(energies) < threshold
assert sputter_yield(mean_energy) == 0
assert low.max() > threshold and low_yield > 0
assert high.max() < threshold and high_yield == 0
assert 0.5 < low_yield / quadratic_yield < 1.5

wall_speed = np.sqrt(2 * const.e * mean_energy / ion_mass)
transit_time = 3 * thickness / wall_speed
high_theta = 2 * np.pi * high_frequency * transit_time
high_half_width = bias_amplitude * width_factor(high_theta)
assert abs(np.ptp(high) / (2 * high_half_width) - 1) < 0.10

# First-order estimate of the critical frequency, bracketed by trajectories to
# within 20%, and slow-limit critical amplitude, bracketed to within 5%
critical_theta = brentq(lambda x: width_factor(x)
                        - (threshold - mean_energy) / bias_amplitude, 5, 60)
critical_frequency = critical_theta / (2 * np.pi * transit_time)
below = arrival_energies(0.8 * critical_frequency, mean_voltage,
                         bias_amplitude, thickness)
above = arrival_energies(1.2 * critical_frequency, mean_voltage,
                         bias_amplitude, thickness)
assert below.max() > threshold > above.max()
critical_amplitude = brentq(lambda a: self_bias(a) + electron_temperature/2
                            + a - threshold, 1, 20)
critical_mean = self_bias(critical_amplitude) + electron_temperature / 2
for scale, should_lose in ((0.95, False), (1.05, True)):
    amplitude = scale * critical_amplitude
    voltage = self_bias(amplitude)
    energies = arrival_energies(0.02e6, voltage, amplitude,
                                child_thickness(voltage))
    assert (energies.max() > threshold) == should_lose

# Material loss and sizes of neglected effects
atom_density = 2 / lattice_constant**3
fluence = current_density * exposure_time / const.e


def total_depth_nm(mean_yield):
    return cycles * fluence * mean_yield / atom_density * 1e9


gas_density = (gas_pressure_mtorr * 1e-3 * const.torr
               / (const.k * gas_temperature))
free_path = 1 / (gas_density * exchange_cross_section)
peak_thickness = child_thickness(mean_voltage + bias_amplitude)
uncollided = np.exp(-peak_thickness / free_path)
double_low = arrival_energies(low_frequency, mean_voltage, bias_amplitude,
                              thickness, charge=2)
double_high = arrival_energies(high_frequency, mean_voltage, bias_amplitude,
                               thickness, charge=2)
double_low_yield = double_ion_fraction * np.mean(sputter_yield(double_low))
double_high_yield = double_ion_fraction * np.mean(sputter_yield(double_high))
assert double_high_yield > 0
higher_threshold = 40.0
higher_threshold_yield = average_yield(mean_energy, bias_amplitude,
                                       higher_threshold)
thickness_margin = brentq(
    lambda r: mean_energy + bias_amplitude*width_factor(r*high_theta)
    - threshold, 0.2, 1.0)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Input sputtering threshold", threshold, "eV")
show("Input yield at reference energy", reference_yield, "atoms/ion")
show("Input reference energy", reference_energy, "eV")
show("Input electron temperature", electron_temperature, "eV")
show("Input sheath voltage amplitude", bias_amplitude, "V")
show("Input ion current density", current_density * 0.1, "mA/cm2")
show("Input bare-metal exposure per cycle", exposure_time, "s")
show("Input number of cycles", cycles)
show("Input tungsten lattice constant", lattice_constant * 1e9, "nm")
show("Input low frequency", low_frequency / 1e6, "MHz")
show("Input high frequency", high_frequency / 1e6, "MHz")
show("Floating sheath voltage", floating_voltage, "V")
show("Mean sheath voltage", mean_voltage, "V")
show("Mean ion energy, slow limit", mean_energy, "eV")
show("Lower peak, slow limit", mean_energy - bias_amplitude, "eV")
show("Upper peak, slow limit", mean_energy + bias_amplitude, "eV")
show("Fraction above threshold, slow limit", upper_angle / np.pi)
show("Yield evaluated at mean energy", float(sputter_yield(mean_energy)), "atoms/ion")
show("Average yield, slow limit", quadratic_yield, "atoms/ion")
show("Sheath thickness", thickness * 1e3, "mm")
show("Transit time used in width formula", transit_time * 1e9, "ns")
show("High-frequency phase omega*tau", high_theta, "rad")
show("High-frequency half-width, formula", high_half_width, "eV")
for name, energies, mean_yield in (("0.4 MHz", low, low_yield),
                                   ("13.56 MHz", high, high_yield)):
    show(name + " trajectory mean energy", energies.mean(), "eV")
    show(name + " trajectory minimum energy", energies.min(), "eV")
    show(name + " trajectory maximum energy", energies.max(), "eV")
    show(name + " trajectory fraction above threshold", np.mean(energies > threshold))
    show(name + " trajectory average yield", mean_yield, "atoms/ion")
    show(name + " depth lost in all cycles", total_depth_nm(mean_yield), "nm")
show("Ion fluence per cycle", fluence * 1e-4, "ions/cm2")
show("Tungsten atom density", atom_density * 1e-6, "atoms/cm3")
show("Slow-limit depth lost in all cycles", total_depth_nm(quadratic_yield), "nm")
show("First-order estimate of critical frequency at 20 V amplitude", critical_frequency / 1e6, "MHz")
show("Critical amplitude in slow limit", critical_amplitude, "V")
show("Mean energy at critical amplitude", critical_mean, "eV")
show("Slow-limit depth with linear yield law", total_depth_nm(linear_yield), "nm")
show("Input higher trial threshold", higher_threshold, "eV")
show("Slow-limit depth at higher threshold", total_depth_nm(higher_threshold_yield), "nm")
show("Input gas pressure", gas_pressure_mtorr, "mTorr")
show("Input gas temperature", gas_temperature, "K")
show("Input charge-exchange cross section", exchange_cross_section * 1e4, "cm2")
show("Uncollided fraction at peak voltage, Child-law thickness", uncollided)
show("Input doubly charged ion fraction", double_ion_fraction)
show("Doubly charged contribution at 0.4 MHz", double_low_yield, "atoms/ion")
show("Doubly charged contribution at 13.56 MHz", double_high_yield, "atoms/ion")
show("First-order estimate of thickness ratio where 13.56 MHz loss starts", thickness_margin)
print("all good")
```

It prints:

```
Input sputtering threshold: 35 eV
Input yield at reference energy: 0.02 atoms/ion
Input reference energy: 70 eV
Input electron temperature: 3 eV
Input sheath voltage amplitude: 20 V
Input ion current density: 0.1 mA/cm2
Input bare-metal exposure per cycle: 30 s
Input number of cycles: 200
Input tungsten lattice constant: 0.3165 nm
Input low frequency: 0.4 MHz
Input high frequency: 13.56 MHz
Floating sheath voltage: 14.04 V
Mean sheath voltage: 28.5 V
Mean ion energy, slow limit: 30 eV
Lower peak, slow limit: 9.996 eV
Upper peak, slow limit: 50 eV
Fraction above threshold, slow limit: 0.4195
Yield evaluated at mean energy: 0 atoms/ion
Average yield, slow limit: 0.0007859 atoms/ion
Sheath thickness: 1.147 mm
Transit time used in width formula: 285.9 ns
High-frequency phase omega*tau: 24.36 rad
High-frequency half-width, formula: 3.275 eV
0.4 MHz trajectory mean energy: 30.17 eV
0.4 MHz trajectory minimum energy: 10.25 eV
0.4 MHz trajectory maximum energy: 49.92 eV
0.4 MHz trajectory fraction above threshold: 0.4225
0.4 MHz trajectory average yield: 0.0007819 atoms/ion
0.4 MHz depth lost in all cycles: 0.4642 nm
13.56 MHz trajectory mean energy: 29.73 eV
13.56 MHz trajectory minimum energy: 26.67 eV
13.56 MHz trajectory maximum energy: 33.37 eV
13.56 MHz trajectory fraction above threshold: 0
13.56 MHz trajectory average yield: 0 atoms/ion
13.56 MHz depth lost in all cycles: 0 nm
Ion fluence per cycle: 1.872e+16 ions/cm2
Tungsten atom density: 6.308e+22 atoms/cm3
Slow-limit depth lost in all cycles: 0.4666 nm
First-order estimate of critical frequency at 20 V amplitude: 8.843 MHz
Critical amplitude in slow limit: 12.1 V
Mean energy at critical amplitude: 22.9 eV
Slow-limit depth with linear yield law: 1.379 nm
Input higher trial threshold: 40 eV
Slow-limit depth at higher threshold: 0.1675 nm
Input gas pressure: 5 mTorr
Input gas temperature: 300 K
Input charge-exchange cross section: 5e-15 cm2
Uncollided fraction at peak voltage, Child-law thickness: 0.8715
Input doubly charged ion fraction: 0.001
Doubly charged contribution at 0.4 MHz: 2.274e-05 atoms/ion
Doubly charged contribution at 13.56 MHz: 1.239e-05 atoms/ion
First-order estimate of thickness ratio where 13.56 MHz loss starts: 0.6521
all good
```
